# The photo-Hall slope and the difference of hole and electron mobilities: verification in Python

```python
# Photo-Hall slope law under test:
#   d(sigma^2 H)/d(sigma) = mu_p - mu_n
# sigma: zero-field conductivity (S/cm); H: Hall coefficient (cm^3/C), positive for holes;
# mu_p, mu_n: hole and electron mobility (cm^2/Vs); p, n: free densities (cm^-3).
# Conditions: equal photogenerated densities, unit Hall factors, fixed mobilities and dark
# densities, low field, and a sample much wider than the carrier diffusion length.
# Magnetic field is held in V s/cm^2 (1 T = 1e-4 V s/cm^2).
# The reference side solves the drift equations v = s mu (E + v x B) numerically,
# imposes zero transverse current, and differences the resulting sigma^2 H.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

e = const.e
TESLA = 1e-4
B_LOW = 0.01 * TESLA


def tensor(groups, B):
    """Conductivity tensor of carrier groups (charge sign, density, mobility)."""
    s, dens, mu = [np.asarray(a, float) for a in groups]
    M = np.zeros((len(s), 2, 2))
    M[:, 0, 0] = M[:, 1, 1] = 1.0
    M[:, 0, 1] = -s * mu * B
    M[:, 1, 0] = s * mu * B
    drive = (s * mu)[:, None, None] * np.eye(2)
    response = np.linalg.solve(M, drive)
    return np.sum((e * s * dens)[:, None, None] * response, axis=0)


def measure(groups, B=B_LOW):
    sigma = tensor(groups, 0.0)[0, 0]
    field = np.linalg.solve(tensor(groups, B), np.array([1.0, 0.0]))
    return sigma, field[1] / B


def pair(p, n, mp, mn):
    return [1, -1], [p, n], [mp, mn]


def slope(state, x, B=B_LOW, h=1e-3):
    s1, H1 = measure(state(x * np.exp(-h)), B)
    s2, H2 = measure(state(x * np.exp(h)), B)
    return (s2**2 * H2 - s1**2 * H1) / (s2 - s1)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Identity and slope for random carriers, including n-type and p-type dark states
rng = np.random.default_rng(4)
for _ in range(30):
    mp, mn = rng.uniform(1, 100, 2)
    p0r, n0r, x = 10 ** rng.uniform(11, 15, 3)
    p, n = p0r + x, n0r + x
    s, H = measure(pair(p, n, mp, mn))
    line = (mp - mn) * s + e * mp * mn * (p - n)
    assert abs(s**2 * H - line) < 1e-6 * e * (p * mp**2 + n * mn**2)
    got = slope(lambda y: pair(p0r + y, n0r + y, mp, mn), x, h=0.1)
    # tolerance: rounding of a small difference when the dark density dominates
    assert abs(got - (mp - mn)) < 1e-4 * (mp + mn)

# Example parameters: idealised film with rough values for lead-halide perovskites.
# Charge held by recombination centres is neglected; in a real film it can change
# the weak-light slopes and the sign reversal.
mu_p, mu_n, p0 = 20.0, 30.0, 1e12
k1, k2 = 1e6, 1e-10
thick_nm, T, B_ex = 500.0, 300.0, 1.0 * TESLA
alpha, photon_eV, mass = 1e5, 2.3, 0.2
thick = thick_nm * 1e-7
true_diff = mu_p - mu_n


def photodensity(G):
    return 2 * G / (k1 + np.sqrt(k1**2 + 4 * k2 * G))


def film(x):
    return pair(p0 + x, x, mu_p, mu_n)


print(f"inputs: mu_p {mu_p:.0f}, mu_n {mu_n:.0f} cm2/Vs; p0 {p0:.1e} cm^-3")
print(f"inputs: k1 {k1:.1e} 1/s; k2 {k2:.1e} cm3/s")
print(f"inputs: thickness {thick_nm:.0f} nm; T {T:.0f} K; B {B_ex/TESLA:.0f} T")
print(f"inputs: absorption {alpha:.1e} 1/cm; photon {photon_eV} eV; mass {mass} m_e")

# Synthetic data and their analysis
G = np.array([0, 3e17, 1e18, 1e19, 1e20, 1e21])
data = np.array([measure(film(photodensity(g)), B_ex) for g in G])
sig, hall = data.T
Y = sig**2 * hall
print("rows: G (cm^-3 s^-1), sigma (S/cm), H (cm3/C), sigma^2 H (S cm/Vs)")
for row in zip(G, sig, hall, Y):
    print("  " + "  ".join(f"{v:.4e}" for v in row))
chords = np.diff(Y) / np.diff(sig)
assert np.allclose(chords, true_diff, rtol=1e-3)
print("slopes between successive rows (cm2/Vs):", np.round(chords, 3))
fit_slope, intercept = np.polyfit(sig, Y, 1)
assert close(fit_slope, true_diff, 1e-3)
mu_p_got = sig[0] * hall[0]
mu_n_got = mu_p_got - fit_slope
dn_got = (sig[1:] - sig[0]) / (e * (mu_p_got + mu_n_got))
tau = dn_got / G[1:]
assert close(mu_p_got, mu_p, 1e-4) and close(mu_n_got, mu_n, 1e-3)
assert np.allclose(1 / tau, k1 + k2 * dn_got, rtol=1e-3)
print(f"fitted slope mu_p - mu_n: {fit_slope:.3f} cm2/Vs")
print(f"recovered mu_p: {mu_p_got:.3f} cm2/Vs; mu_n: {mu_n_got:.3f} cm2/Vs")
print("recovered photodensity (cm^-3):", " ".join(f"{v:.3e}" for v in dn_got))
print("recovered lifetime (us):", " ".join(f"{v*1e6:.4f}" for v in tau))
apparent = 1 / (e * abs(hall[-1]))
print(f"one-carrier reading, brightest row: mobility {abs(sig[-1]*hall[-1]):.3f} cm2/Vs")
print(f"one-carrier reading, brightest row: density {apparent:.3e} cm^-3")
print(f"one-carrier density / true photodensity: {apparent/dn_got[-1]:.2f}")

# Sign reversal: root of the solved Hall coefficient against the line's zero
x_rev = brentq(lambda x: measure(film(x))[1], 1e10, 1e14, xtol=1e3)
s_rev = measure(film(x_rev))[0]
line_zero = -e * mu_p * mu_n * p0 / true_diff
assert close(s_rev, line_zero, 1e-6)
print(f"Hall sign reversal: sigma {s_rev:.4e} S/cm, photodensity {x_rev:.3e} cm^-3")
print(f"line intercept e mu_p mu_n p0: {e*mu_p*mu_n*p0:.4e} S cm/Vs")

# Logarithmic form
x = 1e13
s0, H0 = measure(film(x))
sa, Ha = measure(film(x * 0.999))
sb, Hb = measure(film(x * 1.001))
log_form = s0 * H0 * (2 + np.log(Hb / Ha) / np.log(sb / sa))
assert close(log_form, true_diff, 1e-5)
print(f"logarithmic form at photodensity {x:.0e} cm^-3: {log_form:.4f} cm2/Vs")

# Depth profile: layers share the in-plane field; densities become sheet densities
N = 200
z = (np.arange(N) + 0.5) * thick / N


def layered(g_front):
    x = photodensity(g_front * np.exp(-alpha * z))
    dens = np.concatenate([p0 + x, x]) * thick / N
    return np.repeat([1, -1], N), dens, np.repeat([mu_p, mu_n], N)


sheet = slope(layered, 1e21)
assert close(sheet, true_diff, 1e-5)
ratio = np.exp(-alpha * (z[0] - z[-1]))
print(f"sheet slope, generation ratio of outermost layer centres {ratio:.0f}: {sheet:.4f} cm2/Vs")

# Trapping of photogenerated holes
for kappa in (0.9, 0.5, 0.0):
    got = slope(lambda y: pair(p0 + kappa * y, y, mu_p, mu_n), 1e14)
    rule = (kappa * mu_p**2 - mu_n**2) / (kappa * mu_p + mu_n)
    assert close(got, rule, 1e-5)
    print(f"slope if free-hole/electron photodensity ratio is {kappa}: {got:.3f} cm2/Vs")
Nt, K = 1e13, 1e14
print(f"saturable hole trap: density {Nt:.0e}, half-filling at {K:.0e} cm^-3")
for x in (1e13, 1e15):
    got = slope(lambda y: pair(p0 + y - Nt * y / (y + K), y, mu_p, mu_n), x)
    ddiff = -Nt * K / (x + K) ** 2
    dsig = e * (mu_p * (1 + ddiff) + mu_n)
    assert close(got, true_diff + e * mu_p * mu_n * ddiff / dsig, 1e-5)
    print(f"  slope at electron photodensity {x:.0e} cm^-3: {got:.3f} cm2/Vs")

# Hall factors from energy-resolved carriers, scattering time ~ energy^(-1/2)
du = 6.5 / 400
u = (np.arange(400) + 0.5) * du
w = u**4 * np.exp(-u**2)
w /= w.sum()
shape = (1 / u) / np.sum(w / u)
r_ac = np.sum(w * shape**2)
assert close(r_ac, 3 * np.pi / 8, 1e-5)
print(f"acoustic-phonon Hall factor: {r_ac:.4f}")


def spread(x, holes, electrons):
    parts = []
    for s, d, mu, broad in ((1, p0 + x, mu_p, holes), (-1, x, mu_n, electrons)):
        weights = w if broad else np.array([1.0])
        mobs = mu * (shape if broad else np.array([1.0]))
        parts.append((np.full(len(weights), s), d * weights, mobs))
    return [np.concatenate(c) for c in zip(*parts)]


for name, bh, be in (("both", 1, 1), ("holes only", 1, 0), ("electrons only", 0, 1)):
    got = slope(lambda y: spread(y, bh, be), 1e14)
    rp, rn = (r_ac if bh else 1), (r_ac if be else 1)
    assert close(got, (rp * mu_p**2 - rn * mu_n**2) / (mu_p + mu_n), 1e-5)
    print(f"slope with this Hall factor for {name}: {got:.3f} cm2/Vs")

# Mobilities that rise as a power of photodensity, high injection
power = 0.02
got = slope(lambda y: pair(y, y, mu_p * (y / 1e14) ** power,
                           mu_n * (y / 1e14) ** power), 1e14)
assert close(got, true_diff * (1 + 2 * power) / (1 + power), 1e-5)
print(f"slope if mobilities vary as photodensity^{power}: {got:.3f} cm2/Vs")

# Remaining neglected effects at the brightest level
field_dev = slope(film, dn_got[-1], B_ex) / true_diff - 1
assert abs(field_dev) < 1e-4
print(f"relative slope change from finite field, brightest row: {field_dev:.1e}")
flux_W_m2 = G[-1] * thick * photon_eV * e * 1e4
h_air, glass_m, k_glass = 10.0, 1e-3, 1.0
heat_air = flux_W_m2 / h_air
heat_stage = flux_W_m2 * glass_m / k_glass
print(f"absorbed power, brightest row: {flux_W_m2/10:.2f} mW/cm2")
print(f"heating: {heat_stage:.2f} K (1 mm glass on stage), {heat_air:.1f} K (air on one face only)")


def heated(g, rise):
    f = (1 + rise * g / G[-1] / T) ** -1.5
    x = photodensity(g)
    return pair(p0 + x, x, mu_p * f, mu_n * f)


for name, rise in (("stage", heat_stage), ("air only", heat_air)):
    got = slope(lambda g: heated(g, rise), G[-1])
    print(f"local slope at brightest row with mobility ~ T^-1.5, {name}: {got:.3f} cm2/Vs")
kT = const.k * T
Nc = 2 * (2 * np.pi * mass * const.m_e * kT / const.h**2) ** 1.5 * 1e-6
gap = 1.6
n_dark = Nc**2 * np.exp(-gap * e / kT) / p0
print(f"band density of states: {Nc:.2e} cm^-3; filling {dn_got[-1]/Nc:.1e}")
print(f"dark electrons for a {gap} eV gap: {n_dark:.1e} cm^-3")
D = kT / e * 2 * mu_p * mu_n / (mu_p + mu_n)
L_nm = np.sqrt(D * tau[-1]) * 1e7
print(f"ambipolar diffusion length, brightest row: {L_nm:.0f} nm")
print("tests ok")
```

Running it gives:

```
inputs: mu_p 20, mu_n 30 cm2/Vs; p0 1.0e+12 cm^-3
inputs: k1 1.0e+06 1/s; k2 1.0e-10 cm3/s
inputs: thickness 500 nm; T 300 K; B 1 T
inputs: absorption 1.0e+05 1/cm; photon 2.3 eV; mass 0.2 m_e
rows: G (cm^-3 s^-1), sigma (S/cm), H (cm3/C), sigma^2 H (S cm/Vs)
  0.0000e+00  3.2044e-06  6.2415e+06  6.4087e-05
  3.0000e+17  5.6075e-06  1.2738e+06  4.0056e-05
  1.0000e+18  1.1214e-05  -1.2733e+05  -1.6013e-05
  1.0000e+19  8.3233e-05  -1.0627e+05  -7.3620e-04
  1.0000e+20  7.9644e-04  -1.2404e+04  -7.8682e-03
  1.0000e+21  7.3418e-03  -1.3603e+03  -7.3322e-02
slopes between successive rows (cm2/Vs): [-10. -10. -10. -10. -10.]
fitted slope mu_p - mu_n: -10.000 cm2/Vs
recovered mu_p: 20.000 cm2/Vs; mu_n: 30.000 cm2/Vs
recovered photodensity (cm^-3): 3.000e+11 9.999e+11 9.990e+12 9.902e+13 9.161e+14
recovered lifetime (us): 1.0000 0.9999 0.9990 0.9902 0.9161
one-carrier reading, brightest row: mobility 9.987 cm2/Vs
one-carrier reading, brightest row: density 4.588e+15 cm^-3
one-carrier density / true photodensity: 5.01
Hall sign reversal: sigma 9.6131e-06 S/cm, photodensity 8.000e+11 cm^-3
line intercept e mu_p mu_n p0: 9.6131e-05 S cm/Vs
logarithmic form at photodensity 1e+13 cm^-3: -10.0000 cm2/Vs
sheet slope, generation ratio of outermost layer centres 145: -10.0000 cm2/Vs
slope if free-hole/electron photodensity ratio is 0.9: -11.250 cm2/Vs
slope if free-hole/electron photodensity ratio is 0.5: -17.500 cm2/Vs
slope if free-hole/electron photodensity ratio is 0.0: -30.000 cm2/Vs
saturable hole trap: density 1e+13, half-filling at 1e+14 cm^-3
  slope at electron photodensity 1e+13 cm^-3: -11.026 cm2/Vs
  slope at electron photodensity 1e+15 cm^-3: -10.010 cm2/Vs
acoustic-phonon Hall factor: 1.1781
slope with this Hall factor for both: -11.781 cm2/Vs
slope with this Hall factor for holes only: -8.575 cm2/Vs
slope with this Hall factor for electrons only: -13.206 cm2/Vs
slope if mobilities vary as photodensity^0.02: -10.196 cm2/Vs
relative slope change from finite field, brightest row: 1.7e-12
absorbed power, brightest row: 18.43 mW/cm2
heating: 0.18 K (1 mm glass on stage), 18.4 K (air on one face only)
local slope at brightest row with mobility ~ T^-1.5, stage: -9.981 cm2/Vs
local slope at brightest row with mobility ~ T^-1.5, air only: -8.197 cm2/Vs
band density of states: 2.24e+18 cm^-3; filling 4.1e-04
dark electrons for a 1.6 eV gap: 6.7e-03 cm^-3
ambipolar diffusion length, brightest row: 7539 nm
tests ok
```
